# Logarithmic current-voltage law of a quantum point contact in broken-down oxide

After breakdown, an oxide film can carry current along a narrow path between its electrodes. Suppose that the path is a smooth tube whose narrowest cross-section, the throat, is so small that the transverse motion is quantized. The problem is to find the current through one spin-degenerate transverse mode at bias $V$.

Let $z$ run along the path, with the throat at $z=0$. Near it the tube has circular cross-section of radius

$$r(z)=r_0+\frac{z^2}{2R_c},$$

where $R_c$ is the curvature radius of the wall profile at the throat. Electrons have effective mass $m$ and are confined by hard walls. Energies are measured from the equilibrium Fermi level, and the band bottom inside the tube lies at $-U_0$. Transport is coherent, and the contacts absorb every electron that reaches them. The charge $e$ is positive, and $I>0$ for $V>0$ denotes the magnitude of the charge flow. Numbers are in eV, nm, V and µA.

## (a) From a constriction to a barrier

**Show that the lowest transverse mode sees a one-dimensional barrier, and find its height and curvature.**

**Solution.** At fixed $z$, let $\chi(\rho;z)$ be the real, normalized ground state of the disc. It is proportional to $J_0(j\rho/r)$, where $j=2.405$ is the first zero of $J_0$, so that $\chi$ vanishes at the wall. Its energy above the band bottom is $\hbar^2j^2/(2mr^2)$.

Write the full wave function as $\chi\psi(z)$. The product rule gives

$$\partial_z^2(\chi\psi)=\chi\psi''+2(\partial_z\chi)\psi'+(\partial_z^2\chi)\psi .$$

Now project on $\chi$. Because its norm is constant and it vanishes at the wall, $\langle\chi|\partial_z\chi\rangle=0$. Differentiating once more gives $\langle\chi|\partial_z^2\chi\rangle=-\langle\partial_z\chi|\partial_z\chi\rangle$. The mode therefore obeys a one-dimensional equation with potential

$$U(z)=-U_0+\frac{\hbar^2j^2}{2mr(z)^2}+\frac{\hbar^2}{2m}\langle\partial_z\chi|\partial_z\chi\rangle .$$

The adiabatic approximation drops the last term and the coupling to other modes, which is justified when $r$ changes slowly. Part (f) returns to the last term.

Near the throat,

$$\frac1{r^2}=\frac1{r_0^2}\left(1+\frac{z^2}{2r_0R_c}\right)^{-2}\simeq\frac1{r_0^2}\left(1-\frac{z^2}{r_0R_c}\right).$$

With $E_0=\hbar^2j^2/(2mr_0^2)$ this gives

$$U(z)\simeq\Phi-\kappa z^2,\qquad \Phi=E_0-U_0,\qquad \kappa=\frac{E_0}{r_0R_c}.$$

The barrier is thus the kinetic energy of squeezing the electron sideways. Writing $\kappa=m\omega^2/2$ defines the frequency $\omega$ of the inverted oscillator.

## (b) Transmission through the parabola

**Find the transmission probability $T(E)$ for all energies, above and below the top.**

**Solution.** Use the length $\ell=\sqrt{\hbar/(m\omega)}$ and set $x=z/\ell$, $p=-i\,d/dx$, so that $[x,p]=i$. Both $\hbar^2/(2m\ell^2)$ and $m\omega^2\ell^2/2$ equal $\hbar\omega/2$, hence

$$H=\Phi+\hbar\omega h,\qquad h=\tfrac12(p^2-x^2),\qquad h\phi=\varepsilon\phi,\qquad \varepsilon=\frac{E-\Phi}{\hbar\omega}.$$

Introduce $u=(x+p)/\sqrt2$ and $w=(p-x)/\sqrt2$. Then $[u,w]=\frac12([x,p]-[p,x])=i$. Multiplying out,

$$uw+wu=\tfrac12\left[(xp-x^2+p^2-px)+(px+p^2-xp-x^2)\right]=p^2-x^2,$$

so $h=(uw+wu)/2$.

In dimensionless time $\tau=\omega t$, Heisenberg's equations are $du/d\tau=-i[u,h]=u$ and $dw/d\tau=-i[w,h]=-w$. At late times $u$ dominates. Since $x=(u-w)/\sqrt2$, positive $u$ means exit to the right and negative $u$ exit to the left. At early times $w$ dominates and $x\simeq-w/\sqrt2$, so a particle arriving from the left has $w>0$.

In the $w$ representation $u=i\,d/dw$, and the eigenvalue equation reads

$$i\left(w\frac{d}{dw}+\frac12\right)\phi=\varepsilon\phi\quad\Rightarrow\quad \phi\propto w^{-1/2-i\varepsilon}.$$

Incidence from the left alone is this function for $w>0$ and zero for $w<0$. Since $w=-i\,d/du$ in the $u$ representation, the eigenfunctions of $w$ there are $e^{iuw}/\sqrt{2\pi}$, and

$$\phi(u)=\frac1{\sqrt{2\pi}}\int_0^\infty w^{-1/2-i\varepsilon}e^{iuw}\,dw
=\frac{\Gamma(\frac12-i\varepsilon)}{\sqrt{2\pi}}(-iu)^{-1/2+i\varepsilon}.$$

The integral is the gamma-function integral with a convergence factor $e^{-\eta w}$, $\eta\to0^+$. This factor fixes the branch: $-iu=|u|e^{-i\pi/2}$ for $u>0$ and $|u|e^{+i\pi/2}$ for $u<0$. Therefore

$$(-iu)^{-1/2+i\varepsilon}=|u|^{-1/2+i\varepsilon}e^{\pm i\pi/4}e^{\pm\pi\varepsilon/2},$$

with the upper sign for $u>0$.

A component $a|u|^{-1/2+i\varepsilon}$ has density $|a|^2/|u|$ and speed $|u|$, hence flux $|a|^2$. In the same way the incident flux is one. The two outgoing fluxes are

$$T=\frac{|\Gamma(\frac12-i\varepsilon)|^2}{2\pi}e^{\pi\varepsilon},\qquad R=\frac{|\Gamma(\frac12-i\varepsilon)|^2}{2\pi}e^{-\pi\varepsilon}.$$

Euler's reflection formula gives $|\Gamma(\frac12-i\varepsilon)|^2=\pi/\sin[\pi(\frac12+i\varepsilon)]=\pi/\cosh\pi\varepsilon$. Hence $T+R=1$ and

$$T(E)=\frac{e^{\pi\varepsilon}}{2\cosh\pi\varepsilon}=\frac1{1+e^{-\alpha(E-\Phi)}},\qquad \alpha=\frac{2\pi}{\hbar\omega}.$$

At the top $T=\frac12$: half the electrons are reflected although no region is classically forbidden. Just above the top, where every classical particle would pass, nearly half are still reflected. Far below it $T\simeq e^{-\alpha(\Phi-E)}$. A flatter barrier has smaller $\omega$, larger $\alpha$ and a sharper switch from reflection to transmission.

As a test, the wave equation was integrated directly for $\varepsilon=-0.8,-0.3,0$ and $0.5$, with the barrier of part (e). The largest deviation, relative to the formula, was $3\times10^{-5}$.

## (c) The current

**A fraction $\beta$ of the bias raises one contact relative to the barrier, and the rest lowers the other. Integrate the transmission to obtain the zero-temperature current.**

**Solution.** The chemical potentials relative to the barrier reference are

$$\mu_1=\beta eV,\qquad \mu_2=-(1-\beta)eV,\qquad 0\le\beta\le1,$$

and they differ by $eV$. The barrier is taken as rigid: the potential drops outside the region that determines $T$.

In a lead, the states per unit length in $dk$ number $2\,dk/(2\pi)$, including spin. Their velocity is $v=(1/\hbar)dE/dk$. The current they carry towards the barrier is

$$ev\,\frac{dk}{\pi}=\frac{e}{\pi\hbar}\,dE=\frac{2e}{h}\,dE .$$

Velocity and density of states have cancelled. For a single mode $T$ is the same from either side, because the scattering matrix is unitary. Subtracting the two flows gives

$$I=\frac{2e}{h}\int T(E)\,[f_1(E)-f_2(E)]\,dE .$$

At zero temperature the bracket is one between $\mu_2$ and $\mu_1$ and zero elsewhere. With $y=\alpha(E-\Phi)$, $T=e^y/(1+e^y)$ is the derivative of $\ln(1+e^y)$ with respect to $y$, and $dE=dy/\alpha$. Thus

$$I=\frac{2e}{h\alpha}\ln\frac{1+e^{\alpha(\beta eV-\Phi)}}{1+e^{-\alpha[(1-\beta)eV+\Phi]}} .$$

To bring out the ohmic part, call the exponents $y_1$ and $y_2$ and use $\ln(1+e^y)=y+\ln(1+e^{-y})$. Since $y_1-y_2=\alpha eV$,

$$\boxed{I=\frac{2e}{h}\left\{eV+\frac1\alpha\ln\frac{1+e^{\alpha(\Phi-\beta eV)}}{1+e^{\alpha[\Phi+(1-\beta)eV]}}\right\}}$$

The first term is the current of a fully open channel. The logarithm is negative for $V>0$ and subtracts what the barrier reflects.

Reversing $V$ at fixed $\beta$ interchanges the roles of the two drops. The integration limits become $(1-\beta)eV$ and $-\beta eV$, so $I(-V;\beta)=-I(V;1-\beta)$. Since $T$ increases with energy, an uneven division of the bias makes the characteristic asymmetric even though the barrier is symmetric.

## (d) Ohmic, exponential and linear regimes

**Find the differential conductance and the limits of the law.**

**Solution.** Differentiating the integral through its limits gives, with $G_0=2e^2/h$,

$$\frac{dI}{dV}=G_0\left[\beta T(\beta eV)+(1-\beta)T(-(1-\beta)eV)\right].$$

**Small bias.** Both transmissions tend to $T(0)$, so

$$G(0)=\frac{G_0}{1+e^{\alpha\Phi}} .$$

This does not depend on $\beta$.

**Deep tunnelling.** If $\alpha(\Phi-\beta eV)\gg1$, both exponentials in the first form of the law are small and $\ln(1+e^y)\simeq e^y$. Then

$$I\simeq\frac{2e}{h\alpha}e^{-\alpha\Phi}\left[e^{\alpha\beta eV}-e^{-\alpha(1-\beta)eV}\right].$$

For $\beta=\frac12$ the bracket is $2\sinh(\alpha eV/2)$. Once the second exponential has died out, the slope of $\ln I$ against $V$ is $\alpha\beta e$. It gives the product of $\alpha$ and $\beta$, not either one separately.

**Upper edge above the barrier.** Let $\alpha(\beta eV-\Phi)\gg1$ while the lower edge stays far below the top. The numerator in the first form becomes $e^{\alpha(\beta eV-\Phi)}$ and the denominator one, so

$$I\simeq G_0\left(\beta V-\frac{\Phi}{e}\right).$$

The slope is $\beta G_0$, not $G_0$. Of each increment $e\,dV$ of the energy window, a part $\beta e\,dV$ is added where electrons pass, and the rest is added where they are reflected. For $\beta=0.7$ and the barrier of part (e), direct integration between 3.9 and 4.1 V gave a slope of $0.700\,G_0$. That bias checks the mathematics; it is not a proposed operating point.

**Open channel.** If $\Phi<0$ and both edges lie far above the top, both transmissions are one and $I\simeq G_0V$.

## (e) A leaky filament in HfO2

**Take $m=0.40$ electron masses, $r_0=0.60$ nm, $R_c=2.0$ nm, $U_0=1.0$ eV and $\beta=\frac12$. Find the barrier, its width at the Fermi level and the current.**

**Solution.** These are rough values for a thin conducting path. For this mass $\hbar^2/(2m)=0.09525$ eV nm², so

$$E_0=\frac{0.09525\times2.405^2}{0.60^2}=1.530\ \text{eV},\qquad \Phi=0.530\ \text{eV},$$

$$\kappa=\frac{1.530}{0.60\times2.0}=1.275\ \text{eV/nm}^2 .$$

From $\kappa=m\omega^2/2$ follows $\hbar\omega=2\sqrt{(\hbar^2/2m)\kappa}=0.697$ eV. Hence $\alpha=2\pi/0.697=9.01$ eV$^{-1}$ and $\alpha\Phi=4.78$.

The barrier meets the Fermi level where $\Phi=\kappa(t_B/2)^2$. Inserting $\kappa$ and $1/\omega=\hbar\alpha/(2\pi)$,

$$t_B=\frac2\omega\sqrt{\frac{2\Phi}{m}}=\frac{\hbar\alpha}{\pi}\sqrt{\frac{2\Phi}{m}}=1.29\ \text{nm}.$$

This is the width of the parabola. The full $1/r^2$ profile falls to the Fermi level where $r=r_0\sqrt{E_0/U_0}=0.742$ nm, which gives the larger width $2\sqrt{2R_c(r-r_0)}=1.51$ nm.

A current-voltage curve depends on $\Phi$, $\alpha$ and $\beta$; a width inferred from it also needs a mass.

The zero-bias transmission is $1/(1+e^{4.78})=0.0083$. With $G_0=77.48$ µS the conductance is 0.646 µS, a resistance of about 1.5 MΩ.

At 0.5 V the exponents in the first form are $9.01(0.25-0.530)=-2.52$ and $-9.01(0.25+0.530)=-7.03$. The logarithms differ by $0.0770-0.0009=0.0761$, so

$$I=77.48\times\frac{0.0761}{9.01}=0.654\ \text{µA}.$$

Integrating the current from numerical solutions of the wave equation for the same parabola also gives 0.654 µA.

The currents at 0.1, 0.25, 0.5 and 1.0 V are 0.067, 0.197, 0.654 and 4.87 µA. A tenfold increase in bias raises the current 73-fold. The deep-tunnelling formula gives 0.68 µA at 0.5 V, 4% above the full law. At 1 V the upper contact edge is just 0.03 eV below the barrier top, and the same formula gives 6.6 µA, about one third too much. The logarithm supplies the bend away from exponential growth.

## (f) How far the idealized barrier can be trusted

**Estimate what temperature, the true constriction, the internal field and the walls do to the current at 0.5 V.**

**Solution.** Ratios below are relative to 0.654 µA. Each effect is changed separately unless stated otherwise.

**Temperature.** In deep tunnelling each contact contributes an integral of $e^{\alpha(E-\Phi)}f(E)$. Put $s=(E-\mu)/(k_BT_e)$, with $T_e$ the temperature, and $a=\alpha k_BT_e$. The integral becomes

$$k_BT_e\,e^{\alpha(\mu-\Phi)}\int_{-\infty}^{\infty}\frac{e^{as}}{1+e^s}\,ds
=k_BT_e\,e^{\alpha(\mu-\Phi)}\frac{\pi}{\sin\pi a},\qquad 0<a<1.$$

The substitution $q=e^s$ turns it into the standard integral $\int_0^\infty q^{a-1}/(1+q)\,dq$. The cold value is $e^{\alpha(\mu-\Phi)}/\alpha$, so both contact terms, and hence the current, grow by $\pi a/\sin\pi a$. This requires emission over the top to be negligible. At 300 K, $\pi a=0.732$ and the factor is 1.095. With the full $T(E)$ the ratio is 1.08.

**Shape of the constriction.** Replacing the parabola by the full $1/r(z)^2$ profile gives 0.90. The term dropped in part (a) equals $(\hbar^2/2m)C(r'/r)^2$, where $C=r^2\langle\partial_r\chi|\partial_r\chi\rangle=2.26$. Near the throat $r'=z/R_c$, so this term reduces $\kappa$ by the fraction $Cr_0/(j^2R_c)=0.12$ and widens the barrier. Including it as well gives 0.70. Coupling between modes is still left out.

**Bias inside the barrier.** For a uniform force of magnitude $F$, completing the square gives

$$\Phi-\kappa z^2-Fz=\Phi+\frac{F^2}{4\kappa}-\kappa\left(z+\frac{F}{2\kappa}\right)^2 .$$

Relative to the potential at the midpoint, the top rises and the curvature is unchanged. If 0.5 V drops over $t_B$, then $F=0.388$ eV/nm, a field of 3.9 MV/cm, and the rise is 0.03 eV. A direct solution with the drop confined to $t_B$ gives a ratio of 0.84. The rise grows as $V^2$: at 1 V it is 0.12 eV, four times the 0.03 eV gap between the upper contact edge and the rigid top in part (e). The current at 1 V and the 73-fold rise found there therefore hold only for the rigid barrier; an internal drop changes the shape of the characteristic, not just its scale.

**Image attraction.** Model the contacts as metal planes a distance $t_B$ apart. An electron midway has images of alternating sign at distances $nt_B$ on both sides. Its energy includes a factor $\frac12$, because the images follow the charge:

$$\Delta U=\frac12\,\frac{e^2}{4\pi\epsilon_0\epsilon_r}\,2\sum_{n=1}^\infty\frac{(-1)^n}{nt_B}
=-\frac{e^2\ln2}{4\pi\epsilon_0\epsilon_rt_B}.$$

For a rough optical permittivity $\epsilon_r=4$ this is $-0.19$ eV. Lowering $\Phi$ by that amount multiplies the current by 4.9. The attraction grows towards the planes and so also narrows the barrier, which this rigid shift leaves out. Contacts at the ends of a filament are not planes, so this indicates a scale and is not a correction to apply.

**Lateral walls.** At fixed radius, replacing the hard walls by finite ones has the largest effect of those estimated here. Let the walls be 3 eV high above the band bottom, with the same effective mass in the oxide as in the path. The wave function then leaks into the oxide. At the same radius the throat level falls from 1.53 to 0.89 eV, $\Phi$ becomes $-0.11$ eV, and the current rises 42-fold in the parabolic approximation, with the curvature taken from the finite-wall level. The radius 0.60 nm must therefore be read as an equivalent hard-wall radius. A throat with 3 eV walls has the original level at a radius of 0.40 nm. With $R_c$ still 2.0 nm, its $\hbar\omega$ is 0.66 eV and the current ratio is 0.85, again in the parabolic approximation.

**Other modes.** The next two modes are degenerate, with barrier tops at 2.88 eV. In the parabolic approximation they together add about $10^{-5}$ of the current. This is an overestimate, because away from the throat the true $1/r^2$ subband lies above the parabola and makes the barrier wider. One channel therefore suffices for these parameters.

**Comparison with a real filament.** Hafnium oxide films a few nanometres thick serve in transistor gates and resistive memories. A breakdown path in them is disordered on the atomic scale, and a radius of 0.4 nm is itself of atomic size. A smooth wall and a bulk-like effective mass are then effective descriptions. The current is correspondingly uncertain. In the parabolic approximation, with mass, $R_c$ and $U_0$ fixed, hard-wall radii of 0.55 and 0.65 nm give ratios of 0.16 and 5.3. In the same approximation, a 10% larger mass at fixed geometry gives 2.6. The geometry thus predicts an order of magnitude at best, and $\Phi$ and $\alpha$ are better regarded as parameters of a given path. A field of several MV/cm is also of the order at which HfO2 films break down, so the path may change while it is measured. The law describes a fixed path and contains no growth, charge trapping or heating. If a series resistance $R_s$ is present, $V$ in the law must be replaced by $V-IR_s$, which makes the equation implicit in $I$.

The numerical output below lists the values used.

## Computed results

```
Rough HfO2 filament inputs
effective mass / electron mass: 0.40
hard-wall throat radius: 0.60 nm
wall curvature radius: 2.00 nm
band bottom below Fermi level: 1.00 eV
beta: 0.50; temperature for correction: 300 K
lateral wall height above band bottom: 3.00 eV
optical relative permittivity: 4.0
Derived parameters
hbar^2/(2m): 0.09525 eV nm^2
first zero of J0: 2.40483
throat level above band bottom: 1.5301 eV
barrier top Phi: 0.5301 eV
barrier curvature kappa: 1.2751 eV/nm^2
hbar omega: 0.6970 eV
alpha: 9.0146 1/eV; alpha Phi: 4.7789
barrier width at Fermi level: 1.2896 nm
conductance quantum G0: 77.4809 uS
zero-bias conductance: 0.6458 uS
zero-bias transmission: 0.00834
model current at 0.10 V: 0.06674 uA
model current at 0.25 V: 0.19672 uA
model current at 0.50 V: 0.65422 uA
model current at 1.00 V: 4.86871 uA
wave-equation current at 0.50 V: 0.65424 uA
largest relative transmission error: 2.8e-05
high-bias slope / G0 for beta 0.7: 0.7000
Neglected effects at 0.50 V: current / model current
thermal energy: 0.02585 eV
deep-tunnelling thermal factor: 1.0953
thermal current ratio: 1.0822
true subband ratio: 0.9010
diagonal mode coefficient: 2.2611
subband plus diagonal correction ratio: 0.7002
field if bias drops over barrier: 3.877 MV/cm
uniform-force shift of barrier top: 0.0295 eV
internal-drop ratio: 0.8369
image lowering, planar estimate: 0.1935 eV
image-force ratio: 4.8874
next subband barrier top: 2.8846 eV
next two orbital subbands ratio: 1.32e-05
finite-wall throat level at same radius: 0.8851 eV
finite-wall Phi at same radius: -0.1149 eV
finite-wall same-radius ratio: 42.0371
finite-wall radius for same level: 0.4003 nm
finite-wall hbar omega at same level: 0.6642 eV
finite-wall same-level ratio: 0.8469
radius 0.55 nm: Phi 0.8210 eV, ratio 0.1594
radius 0.65 nm: Phi 0.3038 eV, ratio 5.2798
mass ratio 0.44: Phi 0.3910 eV, current ratio 2.6156
```
